# Why zero-field permittivity does not give an antiferroelectric capacitor's energy: a program that tests the result

```python
# RESULT UNDER TEST: energy density returned by an antiferroelectric film,
#   w_rec = eF*Em^2/2 + PF*<EB> - (eA-eF)*<EB^2>/2,
# which in general differs from the small-signal estimate eA*Em^2/2.
# eA, eF : permittivities of nonpolar and polar grains
# PF     : polar-branch D extrapolated to zero field
# EB, EF : fields where a grain returns to nonpolar / becomes polar
# Em     : largest field; <...> is an average over grains.
# Units: field MV/cm, D and PF uC/cm2, energy density J/cm3.
# In these units field times D is directly an energy density.
import numpy as np
from scipy.constants import epsilon_0, e, h, m_e
from scipy.optimize import brentq

eps_unit = epsilon_0 * 1e8 * 100  # uC/cm2 per MV/cm
kA, kF = 38.0, 30.0
eA, eF = kA * eps_unit, kF * eps_unit
PF, Em = 20.0, 3.5
EB_mid, EB_half = 1.0, 0.4
EF_mid, EF_half = 2.4, 0.6
thickness, area, resistance = 10e-9, 1e-8, 1000.0  # m, m2, ohm

# ---------- explicit population of switching grains ----------
n_grains = 400
quantile = (np.arange(n_grains) + 0.5) / n_grains
EB = EB_mid + EB_half * (2 * quantile - 1)
EF = EF_mid + EF_half * (2 * quantile - 1)
EF = np.random.default_rng(3).permutation(EF)


def run_loop(E_top, back_fields):
    """Sweep 0 -> E_top -> 0; return (E, D, polar fraction) per branch."""
    up = np.linspace(0, E_top, int(round(E_top / 0.001)) + 1)
    polar = np.zeros(n_grains, dtype=bool)
    branches = []
    for fields in (up, up[::-1]):
        D, fraction = [], []
        for E in fields:
            if fields is up:
                polar = polar | (E >= EF)
            else:
                polar = polar & (E > back_fields)
            D.append(np.where(polar, PF + eF * E, eA * E).mean())
            fraction.append(polar.mean())
        branches.append((fields, np.array(D), np.array(fraction)))
    return branches


def work(E, D):
    """Integral of E dD along a branch."""
    return float(np.sum(0.5 * (E[1:] + E[:-1]) * np.diff(D)))


def formula(E_top, mean, mean_square):
    return (0.5 * eF * E_top**2 + PF * mean
            - 0.5 * (eA - eF) * mean_square)


charge, discharge = run_loop(Em, EB)
w_in_loop = work(charge[0], charge[1])
w_rec_loop = -work(discharge[0], discharge[1])
EB2 = EB_mid**2 + EB_half**2 / 3  # uniform spread
EF2 = EF_mid**2 + EF_half**2 / 3
w_rec = formula(Em, EB_mid, EB2)
w_in = formula(Em, EF_mid, EF2)
naive = 0.5 * eA * Em**2
# field step 0.001 times PF/2 bounds the sweep error by about 0.01
assert abs(w_rec_loop - w_rec) < 0.02
assert abs(w_in_loop - w_in) < 0.02

# Split of the error: work of the switching events, and softer/stiffer slope
E_d, D_d, frac_d = discharge
E_centre = 0.5 * (E_d[1:] + E_d[:-1])
step_loop = float(np.sum(E_centre * (PF - (eA - eF) * E_centre)
                         * -np.diff(frac_d)))
step_part = PF * EB_mid - (eA - eF) * EB2
slope_part = -0.5 * (eA - eF) * (Em**2 - EB2)
assert abs(step_loop - step_part) < 0.02
assert abs(w_rec_loop - naive - step_loop - slope_part) < 0.03

# Below the first switching field the nonpolar line is straight here,
# so the small-signal estimate must work
E_low = 1.5
low = run_loop(E_low, EB)[1]
w_low = -work(low[0], low[1])
assert abs(w_low - 0.5 * eA * E_low**2) < 1e-6

# If return needs a negative field, the switching charge is not returned
ferro = run_loop(Em, EB - 2.0)[1]
w_ferro = -work(ferro[0], ferro[1])
assert abs(w_ferro - 0.5 * eF * Em**2) < 1e-6
assert abs(ferro[1][-1] - PF) < 1e-9
assert w_ferro < naive < w_rec_loop

# Field at which the small-signal estimate crosses the true value
E_cross = np.sqrt(2 * PF * EB_mid / (eA - eF) - EB2)
for factor, sign in ((0.95, 1), (1.05, -1)):
    top = factor * E_cross
    branch = run_loop(top, EB)[1]
    gap = -work(branch[0], branch[1]) - 0.5 * eA * top**2
    assert sign * gap > 0.5

# ---------- discharge through a resistor, stepped in time ----------
E_table, D_table = E_d[::-1], D_d[::-1]
dt, n_steps = 0.25e-9, 20000
D_now, joules = D_d[0], np.zeros(n_steps)


def current(D):
    volts = np.interp(D, D_table, E_table) * 1e8 * thickness
    return volts / resistance


to_D = 100 / area  # coulomb -> uC/cm2 on this area
for k in range(n_steps):
    D_half = D_now - 0.5 * dt * current(D_now) * to_D
    i_half = current(D_half)
    joules[k] = i_half**2 * resistance * dt
    D_now -= dt * i_half * to_D
E_resistor = joules.sum()
w_resistor = E_resistor / (area * thickness) / 1e6
t90 = dt * (1 + np.searchsorted(np.cumsum(joules), 0.9 * E_resistor))
assert abs(w_resistor - w_rec) < 0.05

# ---------- Landau model with curved branches (dimensionless) ----------
# f = a P^2/2 - b P^4/4 + c P^6/6, field = df/dP
# Returned energy and jump loss are those of a field-controlled sweep;
# another circuit can divide the free energy differently.
a, b, c = 1.0, 5 / 12, 0.05


def free(P):
    return a * P**2 / 2 - b * P**4 / 4 + c * P**6 / 6


def field(P):
    return a * P - b * P**3 + c * P**5


def follow(fields, P):
    """Stay in the nearest stable state as the field changes."""
    path = []
    for E in fields:
        roots = np.roots([c, 0, -b, 0, a, -E])
        real = roots[np.abs(roots.imag) < 1e-7].real
        stable = real[a - 3 * b * real**2 + 5 * c * real**4 > 0]
        P = stable[np.argmin(np.abs(stable - P))]
        path.append(P)
    return np.array(path)


top_L = 0.9
grid = np.linspace(0, top_L, 3001)
P_up = follow(grid, 0.0)
P_down = follow(grid[::-1], P_up[-1])
in_L = work(grid, P_up)
rec_L = -work(grid[::-1], P_down)
P_top = brentq(lambda P: field(P) - top_L, 2.0, 4.0)
u_L = free(P_top)
P_edge = np.sqrt((3 * b + np.sqrt(9 * b**2 - 20 * a * c)) / (10 * c))
E_back = field(P_edge)
P_land = brentq(lambda P: field(P) - E_back, 0.0, 1.0)
lost_back = free(P_edge) - free(P_land) - E_back * (P_edge - P_land)
chi0 = (P_up[1] - P_up[0]) / (grid[1] - grid[0])
naive_L = 0.5 * chi0 * top_L**2
assert abs(P_down[-1]) < 1e-8
assert abs(rec_L - (u_L - lost_back)) < 2e-3
assert lost_back > 0 and naive_L < rec_L < u_L < in_L

# ---------- sizes of neglected effects, from rough inputs ----------
# Tunnelling: bare triangular barrier at 0 K, with the voltage held fixed;
# the result depends exponentially on the rough barrier height.
E_SI = Em * 1e8
barrier_eV, mass_ratio, hold = 2.0, 0.2, 10e-6
phi, mass = barrier_eV * e, mass_ratio * m_e
J_tunnel = (e**3 * E_SI**2 / (8 * np.pi * h * phi * mass_ratio)
            * np.exp(-8 * np.pi * np.sqrt(2 * mass) * phi**1.5
                     / (3 * h * e * E_SI)))  # A/m2
w_leak = J_tunnel * E_SI * hold / 1e6
breakdown, heat_capacity = 4.5, 2.7  # MV/cm, J/cm3/K
loss = w_in - w_rec
stuck_EB = EB.copy()
stuck_EB[5::10] = -1.0
stuck = run_loop(Em, stuck_EB)[1]
w_stuck = -work(stuck[0], stuck[1])
shift = 0.1
w_shift = formula(Em, EB_mid - shift, (EB_mid - shift)**2 + EB_half**2 / 3)
layer_nm, layer_k = 0.5, 30.0
D_top = D_d[0]
V_layer = D_top * 0.01 / (epsilon_0 * layer_k) * layer_nm * 1e-9

D_hi = np.interp(EB_mid + EB_half, E_table, D_table)
D_lo = np.interp(EB_mid - EB_half, E_table, D_table)

print(f"Relative permittivity, nonpolar: {kA:.0f}")
print(f"Relative permittivity, polar: {kF:.0f}")
print(f"P_F: {PF:.1f} uC/cm2")
print(f"E_B range: {EB.min():.1f} to {EB.max():.1f} MV/cm")
print(f"E_F range: {EF.min():.1f} to {EF.max():.1f} MV/cm")
print(f"Mean E_B: {EB_mid:.1f}, mean E_F: {EF_mid:.1f} MV/cm")
print(f"Mean E_B^2: {EB2:.4f}, mean E_F^2: {EF2:.4f} (MV/cm)^2")
print(f"Maximum field: {Em:.1f} MV/cm")
print(f"Vacuum permittivity: {eps_unit:.5f} uC/cm2 per MV/cm")
print(f"Thickness: {thickness*1e9:.0f} nm")
print(f"Maximum voltage: {E_SI*thickness:.2f} V")
print(f"D at maximum field: {D_top:.2f} uC/cm2")
print(f"D at top of E_B range: {D_hi:.2f} uC/cm2")
print(f"D at bottom of E_B range: {D_lo:.2f} uC/cm2")
print(f"Small-signal estimate: {naive:.2f} J/cm3")
print(f"Polar-slope term eF*Em^2/2: {0.5*eF*Em**2:.2f} J/cm3")
print(f"Term PF*<EB>: {PF*EB_mid:.2f} J/cm3")
print(f"Term -(eA-eF)<EB^2>/2: {-0.5*(eA-eF)*EB2:.2f} J/cm3")
print(f"Returned energy, formula: {w_rec:.2f} J/cm3")
print(f"Returned energy, grain loop: {w_rec_loop:.2f} J/cm3")
print(f"Returned / small-signal estimate: {w_rec/naive:.2f}")
print(f"Error part, switching steps: {step_part:.2f} J/cm3")
print(f"Error part, changed slope: {slope_part:.2f} J/cm3")
print(f"Charging work, formula: {w_in:.2f} J/cm3")
print(f"Charging work, grain loop: {w_in_loop:.2f} J/cm3")
print(f"Loss per cycle: {loss:.2f} J/cm3")
print(f"Efficiency: {100*w_rec/w_in:.1f} %")
print(f"Triangle D_m*E_m/2: {0.5*D_top*Em:.2f} J/cm3")
print(f"Returned from {E_low:.1f} MV/cm, unswitched: {w_low:.2f} J/cm3")
print(f"Returned if all E_B negative: {w_ferro:.2f} J/cm3")
print(f"Crossing field of estimate: {E_cross:.2f} MV/cm")
print(f"Capacitor area: {area*1e12:.0f} um2")
print(f"Load resistance: {resistance:.0f} ohm")
print(f"Energy in resistor: {E_resistor*1e9:.2f} nJ")
print(f"Same per volume: {w_resistor:.2f} J/cm3")
print(f"Time for 90 % of energy: {t90*1e6:.2f} us")
print(f"Landau a, b, c: {a:.2f}, {b:.4f}, {c:.2f} (dimensionless)")
print(f"Landau top field: {top_L:.2f}, return field: {E_back:.4f}")
print(f"Landau small-signal estimate: {naive_L:.3f}")
print(f"Landau returned energy: {rec_L:.3f}")
print(f"Landau free energy at top: {u_L:.3f}")
print(f"Landau charging work: {in_L:.3f}")
print(f"Landau loss in return jump: {lost_back:.3f}")
print(f"Rough breakdown field: {breakdown:.1f} MV/cm")
print(f"Maximum / breakdown field: {Em/breakdown:.2f}")
print(f"Rough barrier: {barrier_eV:.1f} eV, mass: {mass_ratio:.1f} m_e")
print(f"Tunnelling current: {J_tunnel/1e4:.1e} A/cm2")
print(f"Tunnelling loss in {hold*1e6:.0f} us at fixed voltage: {w_leak:.3f} J/cm3")
print(f"Rough heat capacity: {heat_capacity:.1f} J/(cm3 K)")
print(f"Adiabatic heating per cycle: {loss/heat_capacity:.1f} K")
print(f"Returned with 10 % grains stuck polar: {w_stuck:.2f} J/cm3")
print(f"Returned if E_B falls {shift:.1f} MV/cm: {w_shift:.2f} J/cm3")
print(f"Interface layer: {layer_nm:.1f} nm, permittivity {layer_k:.0f}")
print(f"Extra voltage on interface layer: {V_layer:.2f} V")
print("PASS")
```

Printed output:

```
Relative permittivity, nonpolar: 38
Relative permittivity, polar: 30
P_F: 20.0 uC/cm2
E_B range: 0.6 to 1.4 MV/cm
E_F range: 1.8 to 3.0 MV/cm
Mean E_B: 1.0, mean E_F: 2.4 MV/cm
Mean E_B^2: 1.0533, mean E_F^2: 5.8800 (MV/cm)^2
Maximum field: 3.5 MV/cm
Vacuum permittivity: 0.08854 uC/cm2 per MV/cm
Thickness: 10 nm
Maximum voltage: 3.50 V
D at maximum field: 29.30 uC/cm2
D at top of E_B range: 23.72 uC/cm2
D at bottom of E_B range: 2.02 uC/cm2
Small-signal estimate: 20.61 J/cm3
Polar-slope term eF*Em^2/2: 16.27 J/cm3
Term PF*<EB>: 20.00 J/cm3
Term -(eA-eF)<EB^2>/2: -0.37 J/cm3
Returned energy, formula: 35.90 J/cm3
Returned energy, grain loop: 35.90 J/cm3
Returned / small-signal estimate: 1.74
Error part, switching steps: 19.25 J/cm3
Error part, changed slope: -3.97 J/cm3
Charging work, formula: 62.19 J/cm3
Charging work, grain loop: 62.19 J/cm3
Loss per cycle: 26.29 J/cm3
Efficiency: 57.7 %
Triangle D_m*E_m/2: 51.27 J/cm3
Returned from 1.5 MV/cm, unswitched: 3.79 J/cm3
Returned if all E_B negative: 16.27 J/cm3
Crossing field of estimate: 7.44 MV/cm
Capacitor area: 10000 um2
Load resistance: 1000 ohm
Energy in resistor: 3.59 nJ
Same per volume: 35.90 J/cm3
Time for 90 % of energy: 1.90 us
Landau a, b, c: 1.00, 0.4167, 0.05 (dimensionless)
Landau top field: 0.90, return field: 0.2667
Landau small-signal estimate: 0.405
Landau returned energy: 0.729
Landau free energy at top: 1.099
Landau charging work: 1.373
Landau loss in return jump: 0.369
Rough breakdown field: 4.5 MV/cm
Maximum / breakdown field: 0.78
Rough barrier: 2.0 eV, mass: 0.2 m_e
Tunnelling current: 9.0e-04 A/cm2
Tunnelling loss in 10 us at fixed voltage: 0.031 J/cm3
Rough heat capacity: 2.7 J/(cm3 K)
Adiabatic heating per cycle: 9.7 K
Returned with 10 % grains stuck polar: 33.94 J/cm3
Returned if E_B falls 0.1 MV/cm: 33.96 J/cm3
Interface layer: 0.5 nm, permittivity 30
Extra voltage on interface layer: 0.55 V
PASS
```
